# Bounding the Equivalent Oxide Thickness of a Columnar High-k Film: a program that tests the result

```python
"""Bounds on the equivalent oxide thickness (EOT) of a columnar film on SiO2.

Result under test, for equal-area vertical columns of permittivity k1, k2:
  t + k0*h/mean(k) <= EOT <= 1/mean(1/(t + k0*h/k))
t: SiO2 thickness, h: film thickness, k0: SiO2 permittivity (relative).
EOT = k0*eps0*area/capacitance. Lengths are in nm unless a name says otherwise.
The lower limit has full lateral coupling, the upper limit has none.
Finite elements for the potential and for the stream function enclose the
true EOT from below and above, independently of the two formulas.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

K_OX, T_OX, H_FILM = 3.9, 1.0, 2.0
K_COL = np.array([20.0, 40.0])


def eot_limits(t_ox, k_columns):
    """Fully coupled and uncoupled EOT for equal-area columns."""
    s = K_OX * H_FILM / k_columns
    return t_ox + 1 / np.mean(1 / s), 1 / np.mean(1 / (t_ox + s))


def min_energy(x, z, cx, cz, axis):
    """Minimum of the integral of cx*(du/dx)^2 + cz*(du/dz)^2 with bilinear
    elements; u = 0 and 1 on the two edges normal to the given axis."""
    hx, hz = np.diff(x)[:, None], np.diff(z)[None, :]
    stiff = np.array([[1.0, -1.0], [-1.0, 1.0]])
    mass = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    local = ((cx * hz / hx)[..., None, None] * np.kron(stiff, mass)
             + (cz * hx / hz)[..., None, None] * np.kron(mass, stiff))
    ids = np.arange(len(x) * len(z)).reshape(len(x), len(z))
    nodes = np.stack([ids[:-1, :-1], ids[:-1, 1:],
                      ids[1:, :-1], ids[1:, 1:]], axis=-1)
    rows = np.broadcast_to(nodes[..., :, None], local.shape).ravel()
    cols = np.broadcast_to(nodes[..., None, :], local.shape).ravel()
    matrix = coo_matrix((local.ravel(), (rows, cols)),
                        shape=(ids.size, ids.size)).tocsr()
    low, high = (ids[0], ids[-1]) if axis == 0 else (ids[:, 0], ids[:, -1])
    u = np.zeros(ids.size)
    u[high] = 1.0
    free = np.setdiff1d(np.arange(ids.size), np.concatenate([low, high]))
    u[free] = spsolve(matrix[free][:, free].tocsc(), -(matrix @ u)[free])
    return float(u @ (matrix @ u))


# Vertical grid, refined towards the SiO2/film interface, with a mid-film node.
z_oxide = T_OX * (1 - np.linspace(1, 0, 25)**2)
z_film = T_OX + H_FILM * np.linspace(0, 1, 37)[1:]**2
z_grid = np.union1d(np.concatenate([z_oxide, z_film]), [T_OX + H_FILM / 2])
z_mid = (z_grid[1:] + z_grid[:-1]) / 2


def enclose_eot(x, film_k, lateral_factor=1.0):
    """Lower and upper values enclosing the true EOT; film_k(x, z) is the
    normal permittivity, lateral_factor multiplies it for lateral fields."""
    x_mid = (x[1:] + x[:-1]) / 2
    xx, zz = np.meshgrid(x_mid, z_mid, indexing="ij")
    in_film = zz > T_OX
    k_normal = np.where(in_film, film_k(xx, zz), K_OX)
    k_lateral = np.where(in_film, lateral_factor * k_normal, K_OX)
    width = x[-1] - x[0]
    cap_high = min_energy(x, z_grid, k_lateral, k_normal, axis=1)
    inverse_cap_high = min_energy(x, z_grid, 1 / k_normal, 1 / k_lateral, axis=0)
    return K_OX * width / cap_high, K_OX * width * inverse_cap_high


def column_grid(width):
    """From one column centre to the next, refined at their boundary."""
    scale = 0.2
    s = np.linspace(-1, 1, 121)
    s[60] = 0.0
    return width / 2 + scale * np.sinh(s * np.arcsinh(width / 2 / scale))


coupled, uncoupled = eot_limits(T_OX, K_COL)
SLACK = 1e-6  # nm, rounding in the sparse solves

# The limits follow from minimising over voltage drop and over flux split.
trial_voltage = minimize_scalar(
    lambda v: K_OX * v**2 / T_OX + K_COL.mean() * (1 - v)**2 / H_FILM,
    bounds=(0, 1), method="bounded", options={"xatol": 1e-10})
trial_flux = minimize_scalar(
    lambda q: 2 * q**2 * (T_OX / K_OX + H_FILM / K_COL[0])
    + 2 * (1 - q)**2 * (T_OX / K_OX + H_FILM / K_COL[1]),
    bounds=(0, 1), method="bounded", options={"xatol": 1e-10})
assert abs(K_OX / trial_voltage.fun - coupled) < 1e-9
assert abs(K_OX * trial_flux.fun - uncoupled) < 1e-9

# Closed form of the bracket width, by symbolic algebra.
t, s1, s2 = sp.symbols("t s1 s2", positive=True)
symbolic_gap = (2 / (1 / (t + s1) + 1 / (t + s2))
                - t - 2 / (1 / s1 + 1 / s2))
gap_formula = t * (s1 - s2)**2 / ((s1 + s2) * (2 * t + s1 + s2))
assert sp.simplify(symbolic_gap - gap_formula) == 0

# Field solutions for a range of column widths.
widths = [0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 20.0, 1000.0]
enclosures = []
for w in widths:
    enclosures.append(enclose_eot(
        column_grid(w),
        lambda x, z, w=w: np.where(x < w / 2, K_COL[0], K_COL[1])))
enclosures = np.array(enclosures)
largest_gap = np.max(enclosures[:, 1] - enclosures[:, 0])
assert np.all(enclosures[:, 0] <= enclosures[:, 1] + SLACK)
assert largest_gap < 3e-4
assert np.all(enclosures[:, 0] >= coupled - SLACK)
assert np.all(enclosures[:, 1] <= uncoupled + SLACK)
assert np.all(enclosures[1:, 0] > enclosures[:-1, 1])  # EOT rises with width
bracket = uncoupled - coupled
assert enclosures[0, 1] - coupled < 0.10 * bracket
assert uncoupled - enclosures[-1, 0] < 0.05 * bracket
assert enclosures[-1, 0] > 1.285  # the rounded ceiling is really exceeded

# Irregular columns, lateral anisotropy, and a laminate that breaks the premise.
edges = np.array([1.0, 5.0, 8.0, 10.0])
irregular = enclose_eot(
    np.linspace(0, 12, 121),
    lambda x, z: K_COL[np.searchsorted(edges, x) % 2])
anisotropic = enclose_eot(
    column_grid(5.0),
    lambda x, z: np.where(x < 2.5, K_COL[0], K_COL[1]), lateral_factor=3.0)
for low, high in (irregular, anisotropic):
    assert coupled - SLACK <= low <= high + SLACK <= uncoupled + 2 * SLACK
laminate = T_OX + K_OX * H_FILM * np.mean(1 / K_COL)
laminate_fields = enclose_eot(
    np.linspace(0, 2, 11),
    lambda x, z: np.where(z < T_OX + H_FILM / 2, K_COL[0], K_COL[1]))
assert np.allclose(laminate_fields, laminate, atol=SLACK, rtol=0)
assert laminate > uncoupled

# Neglected effects at 1 V, with rough inputs for a hafnium-oxide-based stack.
VOLTAGE = 1.0
column_eot = T_OX + K_OX * H_FILM / K_COL
oxide_drop = VOLTAGE * T_OX / column_eot
oxide_field = 10 * oxide_drop / T_OX                  # MV/cm
film_field = 10 * (VOLTAGE - oxide_drop) / H_FILM     # MV/cm
BREAK_OX, BREAK_FILM = 10.0, 4.0                      # MV/cm
assert oxide_field.max() < BREAK_OX and film_field.max() < BREAK_FILM

BARRIER_OX, BARRIER_FILM = 3.1, 1.5                   # eV
MASS_OX, MASS_FILM = 0.5, 0.2                         # free-electron masses
ATTEMPT_RATE, TEST_FREQUENCY = 5e13, 1e6              # 1/s, Hz


def tunnel_exponent(start, end, thickness, mass):
    """Twice the decay integral through a linearly falling barrier (eV, nm)."""
    decay = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
    return (2 * decay * thickness * 2 / 3
            * (start**1.5 - end**1.5) / (start - end))


exponents = []
for drop in oxide_drop:
    parts = [(BARRIER_OX, BARRIER_OX - drop, T_OX, MASS_OX),
             (BARRIER_FILM - drop, BARRIER_FILM - VOLTAGE, H_FILM, MASS_FILM)]
    for start, end, thick, mass in parts:
        direct = quad(lambda y: 2 * np.sqrt(
            2 * mass * const.m_e * const.e
            * (start + (end - start) * y / thick)) / const.hbar * 1e-9,
            0, thick)[0]
        assert abs(direct - tunnel_exponent(start, end, thick, mass)) < 1e-7
    exponents.append(sum(tunnel_exponent(*p) for p in parts))
exponents = np.array(exponents)
transmission = np.exp(-exponents)
column_cap = K_OX * const.epsilon_0 / (column_eot * 1e-9)  # F/m^2
leakage = np.mean(column_cap * VOLTAGE * ATTEMPT_RATE * transmission) * 1e-4
loss_ratio = (np.mean(column_cap * ATTEMPT_RATE * transmission)
              / (2 * np.pi * TEST_FREQUENCY * np.mean(column_cap)))

K_SI, CHARGE_DEPTH = 11.7, 1.0
silicon_eot = K_OX * CHARGE_DEPTH / K_SI
with_silicon = eot_limits(T_OX + silicon_eot, K_COL)
low_k_shift = eot_limits(T_OX, 0.9 * K_COL)[0] - coupled
K_INTERLAYER = 5.0
interlayer_shift = eot_limits(T_OX * K_OX / K_INTERLAYER, K_COL)[0] - coupled
TEMP_COEFF, TEMP_CHANGE = 1e-4, 100.0
warm_shift = (eot_limits(T_OX, K_COL * (1 + TEMP_COEFF * TEMP_CHANGE))[0]
              - coupled)
assert silicon_eot > bracket and low_k_shift > bracket
assert abs(interlayer_shift) > bracket > abs(warm_shift)


def cap_density(eot):
    """Capacitance density in microfarad per square centimetre."""
    return K_OX * const.epsilon_0 / (eot * 1e-9) * 100


print(f"SiO2: thickness {T_OX:.1f} nm, relative permittivity {K_OX:.1f}")
print(f"film: thickness {H_FILM:.1f} nm, permittivities {K_COL[0]:.0f}, {K_COL[1]:.0f}")
print(f"area-mean film permittivity: {K_COL.mean():.1f}")
print(f"film share of EOT, k=20 and k=40: {column_eot[0]-T_OX:.3f}, {column_eot[1]-T_OX:.3f} nm")
print(f"separate column EOT, k=20 and k=40: {column_eot[0]:.3f}, {column_eot[1]:.3f} nm")
print(f"EOT, full lateral coupling: {coupled:.4f} nm = {10*coupled:.3f} angstrom")
print(f"EOT, no lateral coupling: {uncoupled:.6f} nm = {10*uncoupled:.3f} angstrom")
print(f"bracket width: {bracket:.5f} nm")
print(f"capacitance, full coupling: {cap_density(coupled):.4f} uF/cm2")
print(f"capacitance, no coupling: {cap_density(uncoupled):.4f} uF/cm2")
print(f"best trial oxide drop at 1 V, full coupling: {trial_voltage.x:.4f} V")
print(f"best trial flux fraction in k=20 column: {trial_flux.x:.4f}")
for w, (low, high) in zip(widths, enclosures):
    print(f"column width {w:6.1f} nm: EOT from {low:.6f} to {high:.6f} nm")
print(f"largest numerical enclosure gap: {largest_gap:.2e} nm")
print(f"irregular columns: EOT from {irregular[0]:.5f} to {irregular[1]:.5f} nm")
print(f"5 nm columns, lateral k x3: {anisotropic[0]:.5f} to {anisotropic[1]:.5f} nm")
print(f"horizontal laminate (not columns): EOT {laminate:.4f} nm")
print(f"voltage for neglected effects: {VOLTAGE:.1f} V")
print(f"oxide field, wide k=20 and k=40: {oxide_field[0]:.2f}, {oxide_field[1]:.2f} MV/cm")
print(f"film field, wide k=20 and k=40: {film_field[0]:.2f}, {film_field[1]:.2f} MV/cm")
print(f"rough breakdown inputs, oxide and film: {BREAK_OX:.0f}, {BREAK_FILM:.0f} MV/cm")
print(f"rough barriers, oxide and film: {BARRIER_OX:.1f}, {BARRIER_FILM:.1f} eV")
print(f"rough tunnel masses, oxide and film: {MASS_OX:.1f}, {MASS_FILM:.1f} m_e")
print(f"rough attempt rate: {ATTEMPT_RATE:.0e} 1/s")
print(f"tunnel exponents, k=20 and k=40: {exponents[0]:.1f}, {exponents[1]:.1f}")
print(f"rough leakage current: {leakage:.1e} A/cm2")
print(f"leakage/displacement current at {TEST_FREQUENCY/1e6:.0f} MHz: {loss_ratio:.1e}")
print(f"rough silicon charge depth: {CHARGE_DEPTH:.1f} nm, permittivity {K_SI:.1f}")
print(f"EOT added by silicon charge depth: {silicon_eot:.3f} nm")
print(f"limits including silicon: {with_silicon[0]:.4f}, {with_silicon[1]:.4f} nm")
print(f"coupled EOT shift, both film k 10% lower: {low_k_shift:+.4f} nm")
print(f"coupled EOT shift, interlayer k={K_INTERLAYER:.0f}: {interlayer_shift:+.4f} nm")
print(f"rough film k temperature coefficient: {TEMP_COEFF:.0e} 1/K")
print(f"coupled EOT shift, {TEMP_CHANGE:.0f} K warmer: {warm_shift:+.4f} nm")
print("all tests passed")
```

Printed output:

```
SiO2: thickness 1.0 nm, relative permittivity 3.9
film: thickness 2.0 nm, permittivities 20, 40
area-mean film permittivity: 30.0
film share of EOT, k=20 and k=40: 0.390, 0.195 nm
separate column EOT, k=20 and k=40: 1.390, 1.195 nm
EOT, full lateral coupling: 1.2600 nm = 12.600 angstrom
EOT, no lateral coupling: 1.285145 nm = 12.851 angstrom
bracket width: 0.02515 nm
capacitance, full coupling: 2.7406 uF/cm2
capacitance, no coupling: 2.6870 uF/cm2
best trial oxide drop at 1 V, full coupling: 0.7937 V
best trial flux fraction in k=20 column: 0.4623
column width    0.1 nm: EOT from 1.260381 to 1.260385 nm
column width    0.5 nm: EOT from 1.261915 to 1.261919 nm
column width    1.0 nm: EOT from 1.263830 to 1.263834 nm
column width    2.0 nm: EOT from 1.267560 to 1.267564 nm
column width    5.0 nm: EOT from 1.275466 to 1.275470 nm
column width   10.0 nm: EOT from 1.280161 to 1.280163 nm
column width   20.0 nm: EOT from 1.282647 to 1.282649 nm
column width 1000.0 nm: EOT from 1.285095 to 1.285095 nm
largest numerical enclosure gap: 4.44e-06 nm
irregular columns: EOT from 1.27144 to 1.27147 nm
5 nm columns, lateral k x3: 1.27083 to 1.27083 nm
horizontal laminate (not columns): EOT 1.2925 nm
voltage for neglected effects: 1.0 V
oxide field, wide k=20 and k=40: 7.19, 8.37 MV/cm
film field, wide k=20 and k=40: 1.40, 0.82 MV/cm
rough breakdown inputs, oxide and film: 10, 4 MV/cm
rough barriers, oxide and film: 3.1, 1.5 eV
rough tunnel masses, oxide and film: 0.5, 0.2 m_e
rough attempt rate: 5e+13 1/s
tunnel exponents, k=20 and k=40: 19.3, 18.8
rough leakage current: 7.3e-01 A/cm2
leakage/displacement current at 1 MHz: 4.3e-02
rough silicon charge depth: 1.0 nm, permittivity 11.7
EOT added by silicon charge depth: 0.333 nm
limits including silicon: 1.5933, 1.6200 nm
coupled EOT shift, both film k 10% lower: +0.0289 nm
coupled EOT shift, interlayer k=5: -0.2200 nm
rough film k temperature coefficient: 1e-04 1/K
coupled EOT shift, 100 K warmer: -0.0026 nm
all tests passed
```
